# Lee-Low-Pines transformations: energy bound and variational mass of the Fröhlich polaron

**Result.** An electron of band mass $m$, coupled with strength $\alpha$ to optical phonons of one energy $\hbar\omega$ by the Fröhlich Hamiltonian, has a ground energy
$$E_0\le-\alpha\hbar\omega\qquad\text{for every }\alpha>0 ,$$
measured from the bare band edge. The best energy that a coherent phonon state gives at total momentum $P$ is
$$E(P)=-\alpha\hbar\omega+\frac{P^2}{2m(1+\alpha/6)}+O(P^4),$$
so the variational mass is $m^*=m(1+\alpha/6)$. The temperature is zero, the band parabolic and isotropic, the lattice a continuum. "Every coupling" means that the bound is valid, not that it is close.

## 1. Simple case: one dimension, two modes

Take units $\hbar=\omega=2m=1$ and phonons with wavevectors $k=\pm1$:
$$H=p^2+\sum_k a_k^\dagger a_k+g\sum_k\left(a_ke^{ikx}+a_k^\dagger e^{-ikx}\right).$$
Absorbing a phonon gives its momentum to the electron. With $K=\sum_k k\,a_k^\dagger a_k$, the total momentum $p+K$ is therefore conserved.

**First transformation.** Let $S=e^{i(P-K)x}$, with $P$ a number. Since $p=-i\,d/dx$ and $K$ commutes with $x$,
$$S^{-1}pS=p+P-K .$$
The operator $a_k$ lowers $K$ by $k$, so $e^{iKx}a_ke^{-iKx}=a_ke^{-ikx}$. Hence $S^{-1}a_ke^{ikx}S=a_k$, and the position drops out:
$$S^{-1}HS=(p+P-K)^2+\sum_k a_k^\dagger a_k+g\sum_k(a_k+a_k^\dagger).$$
The new $p$ is conserved, and the total momentum has become $p+P$. Choosing $p=0$, a state constant in $x$, leaves a pure phonon problem at total momentum $P$:
$$H(P)=(P-K)^2+\sum_k a_k^\dagger a_k+g\sum_k(a_k+a_k^\dagger).$$
As a test, I diagonalized $H$ with $g=0.7$, electron momenta $0.3$ plus integers, and seven levels per mode. Its six lowest energies agree with those of the blocks $H(P)$ to $2\times10^{-13}$.

**Second transformation.** Let $U=\exp\sum_k(f_ka_k^\dagger-f_k^*a_k)$. The commutator of $a_k$ with the exponent is the number $f_k$, so the expansion stops after one term: $U^{-1}a_kU=a_k+f_k$. The trial state $U|0\rangle$ thus obeys $a_kU|0\rangle=f_kU|0\rangle$. To average $K^2$, first put it in normal order:
$$K^2=\sum_{k,k'}kk'\,a_k^\dagger a_{k'}^\dagger a_{k'}a_k+\sum_kk^2a_k^\dagger a_k .$$
With $G=\sum_kk|f_k|^2$ this gives $\langle K\rangle=G$ and $\langle K^2\rangle=G^2+\sum_kk^2|f_k|^2$, so
$$E[f]=(P-G)^2+\sum_k(1+k^2)|f_k|^2+2g\sum_k\mathrm{Re}f_k .$$
The term with $k^2$ is the recoil energy of the electron when one phonon is emitted.

A numerical case: $P=0.4$, $g=0.7$, $f_{+1}=0.5+0.2i$, $f_{-1}=-0.3+0.1i$. Then $|f|^2=0.29$ and $0.10$, and
$$E=(0.4-0.19)^2+2(0.39)+1.4(0.2)=1.1041 ,$$
which is also what explicit matrices give.

**Bound.** At $P=0$ drop $G^2\ge0$ and complete the square in each mode:
$$2|f_k|^2+2g\,\mathrm{Re}f_k=2\left|f_k+\tfrac g2\right|^2-\tfrac{g^2}{2}.$$
The minimum is at $f_k=-g/2$ in both modes. There $G=0$, so nothing was lost, and $E_0\le-g^2$.

There is also a lower bound. Since $p^2\ge0$ and
$$a_k^\dagger a_k+g(a_ke^{ikx}+\text{h.c.})=(a_k^\dagger+ge^{ikx})(a_k+ge^{-ikx})-g^2 ,$$
we have $E_0\ge-2g^2$. Diagonalization at $P=0$ with 24 levels per mode gives:

| $g$ | diagonalized | bound $-g^2$ |
|---|---|---|
| 0.3 | −0.0914 | −0.09 |
| 1 | −1.167 | −1 |
| 2 | −5.772 | −4 |
| 3 | −14.365 | −9 |

A finite phonon basis can only raise the diagonalized energy, so the comparison is safe. The bound is tight at weak coupling and loose at strong coupling, where the ratio of the energy to $g^2$ moves towards $-2$, its value without recoil. The distance from $-2g^2$ itself still grows, from 0.83 at $g=1$ to 3.6 at $g=3$.

## 2. The Fröhlich continuum at rest

In three dimensions and ordinary units,
$$H=\frac{p^2}{2m}+\sum_{\mathbf k}\hbar\omega a_{\mathbf k}^\dagger a_{\mathbf k}+\sum_{\mathbf k}\left(V_{\mathbf k}a_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}+\text{h.c.}\right),$$
$$|V_{\mathbf k}|^2=(\hbar\omega)^2\frac{4\pi\alpha r_p}{\Omega k^2},\qquad r_p=\sqrt{\frac{\hbar}{2m\omega}},$$
where $\Omega$ is the volume.

The static limit fixes $\alpha$. Two fixed charges $-e$ at distance $r$ attract through the phonons with energy $-2\sum|V_{\mathbf k}|^2\cos(\mathbf k\cdot\mathbf r)/\hbar\omega$, the cross term after completing the square. Because $\int d^3k\,e^{i\mathbf k\cdot\mathbf r}/(8\pi^3k^2)=1/(4\pi r)$, this equals $-2\alpha\hbar\omega r_p/r$. It must change the repulsion screened by $\varepsilon_\infty$ into the one screened by $\varepsilon_s$, so
$$\alpha=\frac{e^2}{4\pi\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)\frac{1}{2r_p\hbar\omega}.$$

Now measure energy in $\hbar\omega$, length in $r_p$ and momentum in $\hbar/r_p$. Then $|V_{\mathbf k}|^2=4\pi\alpha/(\Omega k^2)$. Both transformations go through mode by mode as before, with $K$, $P$, $G$ now vectors:
$$E[f]=(\mathbf P-\mathbf G)^2+\sum_{\mathbf k}(1+k^2)|f_{\mathbf k}|^2+2\,\mathrm{Re}\sum_{\mathbf k}V_{\mathbf k}f_{\mathbf k},\qquad \mathbf G=\sum_{\mathbf k}\mathbf k|f_{\mathbf k}|^2 .$$
At $P=0$, drop $G^2$ and complete squares:
$$f_{\mathbf k}=-\frac{V_{\mathbf k}^*}{1+k^2},\qquad E=-\sum_{\mathbf k}\frac{|V_{\mathbf k}|^2}{1+k^2}.$$
Since $|f_{\mathbf k}|^2$ is even in $\mathbf k$, $\mathbf G=0$, and this is the true minimum over coherent states. For the sums, let $\mu$ be the cosine of the polar angle. The factor $k^2$ of the volume element cancels the $1/k^2$ of the coupling:
$$\sum_{\mathbf k}|V_{\mathbf k}|^2F=\frac{\Omega}{8\pi^3}\int d^3k\,\frac{4\pi\alpha}{\Omega k^2}F=\frac{\alpha}{\pi}\int_0^\infty dk\int_{-1}^1d\mu\,F .$$
Therefore
$$E=-\frac{2\alpha}{\pi}\int_0^\infty\frac{dk}{1+k^2}=-\alpha .$$
A normalized trial state has this energy, whatever $\alpha$ is, so $E_0\le-\alpha\hbar\omega$.

**Cutoff.** Without recoil the sum would be $\int dk$, which diverges, so the lower bound of section 1 becomes empty. I take $H$ as the limit of Hamiltonians with phonons up to $k=\Lambda$. Each has ground energy at most $-(2\alpha/\pi)\arctan\Lambda$, and $\Lambda\to\infty$ gives the bound. The cloud stays finite:
$$\sum_{\mathbf k}|f_{\mathbf k}|^2=\frac{2\alpha}{\pi}\int_0^\infty\frac{dk}{(1+k^2)^2}=\frac{2\alpha}{\pi}\cdot\frac{\pi}{4}=\frac{\alpha}{2}.$$

**Weak-coupling limit.** In second-order perturbation theory the electron at rest emits a phonon $\mathbf k$ and recoils with $-\mathbf k$, at an energy cost $1+k^2$. The sum is the same $-\alpha$. The transformations turn this perturbative value into a bound that needs no small parameter.

## 3. Moving polaron

For $P\neq0$ the term $(\mathbf P-\mathbf G)^2$ couples all modes. For any fixed vector $\mathbf u$, the inequality $(\mathbf P-\mathbf G-\mathbf u)^2\ge0$ gives
$$(\mathbf P-\mathbf G)^2\ge2\mathbf u\cdot(\mathbf P-\mathbf G)-u^2 .$$
The right side is linear in $|f_{\mathbf k}|^2$, so the modes separate:
$$E[f]\ge2\mathbf u\cdot\mathbf P-u^2+\sum_{\mathbf k}\left[(1+k^2-2\mathbf k\cdot\mathbf u)|f_{\mathbf k}|^2+2\,\mathrm{Re}V_{\mathbf k}f_{\mathbf k}\right].$$
For $u<1$ the bracketed factor equals $(\mathbf k-\mathbf u)^2+1-u^2>0$. Completing squares,
$$E[f]\ge2\mathbf u\cdot\mathbf P-u^2-\alpha J(u),\qquad J(u)=\frac1\pi\int_0^\infty dk\int_{-1}^1\frac{d\mu}{1+k^2-2ku\mu}.$$
The integrand is unchanged under $(k,\mu)\to(-k,-\mu)$, so the $k$ integral is half of that over the whole line. With the denominator written as $(k-u\mu)^2+1-u^2\mu^2$,
$$J(u)=\frac12\int_{-1}^1\frac{d\mu}{\sqrt{1-u^2\mu^2}}=\frac{\arcsin u}{u}.$$

Equality requires $f_{\mathbf k}=-V_{\mathbf k}^*/(1+k^2-2\mathbf k\cdot\mathbf u)$ and $\mathbf u=\mathbf P-\mathbf G$. Take $\mathbf u$ along $\mathbf P$. The derivative of $1/(1+k^2-2ku\mu)$ with respect to $u$ is $2k\mu/(1+k^2-2ku\mu)^2$, so $G=\tfrac{\alpha}{2}J'(u)$ and
$$P=u+\frac{\alpha}{2}J'(u),\qquad J'(u)=\frac{1}{u\sqrt{1-u^2}}-\frac{\arcsin u}{u^2}.$$
The series of $J$ has positive coefficients, so $J'$ grows from 0, and it diverges as $u\to1$. Each $P>0$ thus has one solution $0<u<1$. The lower limit on $E[f]$ is reached there, which makes
$$E(P)=2uP-u^2-\alpha J(u)$$
the global minimum over coherent states. The vector $\mathbf u$ is the mean momentum left to the electron; the cloud carries the rest.

**Slow limit.** From $J=1+u^2/6+3u^4/40+\dots$ we get $P=u(1+\alpha/6)+O(u^3)$. Write $M=1+\alpha/6$. Then
$$E=-\alpha+2uP-Mu^2-\frac{3\alpha}{40}u^4+\dots$$
This is stationary in $u$, so inserting $u=P/M$ is accurate through order $P^4$:
$$E(P)=-\alpha+\frac{P^2}{M}-\frac{3\alpha}{40}\frac{P^4}{M^4}+\dots$$
In ordinary units $P^2/M$ is $P^2/[2m(1+\alpha/6)]$, which is the stated mass.

As a test, $E[f]$ was minimized numerically over the displacements, starting from the $P=0$ solution with each displacement multiplied by a random factor between 0 and 2. The derived $f_{\mathbf k}$ for a moving polaron was not used. For $\alpha=2$, $P=0.8$ the minimum is $-1.540186$, equal to the derived value at $u=0.549$. The mass ratio from the energies at $P=0$ and $0.05$ is 1.3335 for $\alpha=2$ and 2.0003 for $\alpha=6$, against 1.3333 and 2. The quartic term accounts for the excess: it raises the ratio by the relative amount $3\alpha P^2/(40M^3)$, about $1.5\times10^{-4}$ in both cases.

**Fast limit.** Differentiating $E(P)$ and using the condition for $u$ leaves $dE/dP=2u$. The velocity is $u\sqrt{2\hbar\omega/m}$, below the speed at which a bare electron could emit a phonon. As $u\to1$, $E\to2P-1-\pi\alpha/2$, which grows without limit. But a polaron at rest with a free phonon far away carrying $\mathbf P$ has energy at most $-\alpha+1$. Once $E(P)$ exceeds that value, it is still an upper bound but no longer describes the lowest state.

**Status of the mass.** The true energy lies below $E(P)$ at each $P$, by an amount that may vary with $P$. The curvature is therefore not ordered, and $m(1+\alpha/6)$ is an estimate, not a bound.

## 4. How close is the bound?

**Weak coupling.** Apply $U$ to $H(0)$ with the optimal $f$. Acting on the vacuum, the one-phonon terms cancel, since $(1+k^2)f_{\mathbf k}+V_{\mathbf k}^*=0$. What remains, besides $-\alpha$, is the pair term from $K^2$:
$$\sum_{\mathbf k,\mathbf k'}\mathbf k\cdot\mathbf k'\,f_{\mathbf k}f_{\mathbf k'}\,a_{\mathbf k}^\dagger a_{\mathbf k'}^\dagger|0\rangle .$$
It has amplitude of order $\alpha$, and the pair costs $2+(\mathbf k+\mathbf k')^2$. The other terms enter the energy from order $\alpha^3$. Two equal pairings give a factor 2:
$$\Delta E=-2\sum_{\mathbf k,\mathbf k'}\frac{(\mathbf k\cdot\mathbf k')^2|f_{\mathbf k}|^2|f_{\mathbf k'}|^2}{2+(\mathbf k+\mathbf k')^2}=-0.0159\,\alpha^2 ,$$
by numerical integration. The coherent state misses this correlation between successive recoils.

**Strong coupling.** Try instead a localized electron, $\psi\propto e^{-b^2r^2/2}$, times a phonon state. Each direction contributes $b^2/2$ to $\langle p^2\rangle$. The density has Fourier transform $e^{-k^2/4b^2}$, and completing squares in the phonons gives
$$E=\frac{3b^2}{2}-\frac{2\alpha}{\pi}\int_0^\infty dk\,e^{-k^2/2b^2}=\frac{3b^2}{2}-\alpha b\sqrt{\frac2\pi}.$$
The minimum, at $b=(\alpha/3)\sqrt{2/\pi}$, is $-\alpha^2/(3\pi)=-0.106\alpha^2$. This is also an upper bound, and it is lower than $-\alpha$ for $\alpha>3\pi\approx9.42$. Beyond that coupling the bound $-\alpha$ is still true but is the poorer of the two.

## 5. An electron in AlN

AlN is polar, so its conduction electrons couple to optical phonons. Rough typical parameters are $m=0.30\,m_e$, $\hbar\omega=0.11$ eV, $\varepsilon_\infty=4.6$, $\varepsilon_s=8.5$. With $\hbar^2/2m_e=0.0381$ eV nm² and $e^2/4\pi\varepsilon_0=1.44$ eV nm,
$$r_p=\sqrt{\frac{0.0381}{0.30\times0.11}}=1.07\ \text{nm},\qquad\alpha=\frac{1.44\,(1/4.6-1/8.5)}{2\times1.074\times0.11}=0.61 .$$
The energy bound is $-0.61\times0.11$ eV $=-0.067$ eV, or $-67$ meV. The mass is $0.30(1+0.101)=0.33\,m_e$, and the cloud holds 0.30 phonons on average. These figures are sensitive to the dielectric constants. Taking $\varepsilon_\infty=4.77$ gives $\alpha=0.56$ and $-62$ meV. Direction-dependent values $\varepsilon_\infty=4.16,\ 4.35$ and $\varepsilon_s=7.76,\ 9.32$ (perpendicular and parallel to the $c$ axis), averaged over angle, give $\alpha=0.70$ and about $-78$ meV. This spread is as large as the corrections listed below. $E(P)$ reaches the one-phonon level $E(0)+\hbar\omega$ at $P/\hbar=1.0$ nm⁻¹. The factor 1.10 applies to a band mass; a mass measured on moving carriers may already contain the cloud.

Real AlN departs from the model in several ways, each estimated separately here with the other settings held fixed.

- **Correlation:** the two-phonon term adds $-0.6$ meV, about 1% of the shift.
- **Lattice and band:** ending the sum at 14 nm⁻¹, the radius of a sphere that holds one wavevector per formula unit of the crystal, multiplies the shift by 0.96. With that cutoff, a band obeying $E(1+E/E_g)=\hbar^2k^2/2m$ with $E_g=6$ eV multiplies it by a further 1.09 if only the recoil energy is changed. The two-band model behind this dispersion also mixes the Bloch functions, which weakens the coupling and leaves a factor of about 1.02 for transitions within the conduction band. An axial mass 10% heavier gives 1.02.
- **Acoustic phonons:** at zero temperature, second-order estimates give $-5$ meV for a deformation potential of 9 eV and about $-1$ meV for piezoelectric coupling $K^2=0.05$. Both inputs are rough, and the first shift scales as the square of the potential. It is also only an order of magnitude, because it grows roughly as the square of the cutoff. The top quarter of the range below 14 nm⁻¹, at whose end a parabolic band would give a recoil energy of 25 eV, supplies 44% of it, and a cutoff of 11.2 nm⁻¹ (one wavevector per cell) gives $-3$ meV. At 14 nm⁻¹ the nonparabolic dispersion above changes it to about $-9.5$ meV, or to about $-6$ meV when the overlap of the Bloch functions is included.
- **Temperature:** with phonon occupation $n$, emission is enhanced by $1+n$, which adds $-\alpha n\hbar\omega$. Absorption at the band bottom has energy denominator $k^2-1$, whose principal-value integral vanishes; the golden rule leaves a width $2\alpha n\hbar\omega$. At 300 K these are $-1$ and 2 meV; at 600 K, $-9$ and 18 meV. Thermal acoustic phonons add a shift of comparable size, about $-2$ meV at 300 K and $-6$ meV at 600 K for the deformation potential and parabolic band above, with the same uncertainty as the zero-temperature value. The widths above are the optical part only. At 300 K the piezoelectric coupling above, screened over the length $\lambda=11$ nm given below, yields a golden-rule width of about 6 meV for an electron of thermal energy, and the deformation potential about 0.6 meV.
- **Carriers:** at $10^{17}$ cm⁻³ the plasma energy is 10 meV, well below $\hbar\omega$, and the density is 2% of the effective density of states at 300 K. At 300 K, degeneracy and the screening of the optical phonons are then minor. The carriers also lower the electron's energy directly, by $e^2/(8\pi\varepsilon_0\varepsilon_s\lambda)$ in the Debye approximation; with the screening length $\lambda=11$ nm this is about 8 meV.

A strong electric field also lies outside the model. At 1.0 MV/cm the potential drops by $\hbar\omega$ across $r_p$, but a polaron at rest stops being a sound starting point well before that. By the golden rule at zero temperature, an electron of reduced momentum $p>1$ loses the energy $\alpha\,\mathrm{arcosh}(p)/p^2$ per unit length to optical phonons, in units of $\hbar\omega/r_p$. This is at most $0.45\alpha=0.27$, so above about 0.28 MV/cm such emission cannot, on average, balance the energy gained by an electron moving along the field in a parabolic band. This is a scale, not a sharp threshold: emission is random, so some electrons escape at lower fields. It is also not a runaway or breakdown field of real AlN, where nonparabolicity, other scattering and upper valleys act on hot electrons. The values above are for fields far below this, and the model supplies no corrected number for stronger ones. The remaining figures are in the numerical output below.

## Values computed for the example and the checks

```
Two-mode spectra before/after, largest difference: 1.9e-13
Two-mode coherent energy, matrix and formula: 1.104100 1.104100
Two-mode g=0.3: diagonalized -0.09136, bound -0.09000 (hbar omega)
Two-mode g=1.0: diagonalized -1.16732, bound -1.00000 (hbar omega)
Two-mode g=2.0: diagonalized -5.77195, bound -4.00000 (hbar omega)
Two-mode g=3.0: diagonalized -14.36502, bound -9.00000 (hbar omega)
Direct minimum; P and u in hbar/r_p, E in hbar omega:
 alpha=0.6 P=0.5: u=0.44573 E direct=-0.374832 derived=-0.374832
 alpha=2.0 P=0.8: u=0.54896 E direct=-1.540186 derived=-1.540186
 alpha=6.0 P=1.0: u=0.44993 E direct=-5.526038 derived=-5.526038
Direct minimum at and near P=0:
 alpha=0.5: E=-0.500000 phonons=0.2500 m*/m=1.0834 (1+alpha/6=1.0833)
 alpha=2.0: E=-2.000000 phonons=1.0000 m*/m=1.3335 (1+alpha/6=1.3333)
 alpha=6.0: E=-6.000000 phonons=3.0000 m*/m=2.0003 (1+alpha/6=2.0000)
 alpha=12.0: E=-12.000000 phonons=6.0000 m*/m=3.0002 (1+alpha/6=3.0000)
Two-phonon correction / alpha^2: -0.01592 hbar omega
Gaussian state energy / alpha^2: -0.10610 hbar omega
Gaussian state beats -alpha above alpha = 9.425
AlN rough inputs: m=0.30 m_e, phonon 0.11 eV, eps 4.6, 8.5
Polaron radius r_p: 1.074 nm
Coupling alpha: 0.6076
Energy bound relative to band edge: -0.0668 eV = -66.8 meV
Mass ratio m*/m: 1.1013; m*: 0.3304 m_e
Phonons in cloud: 0.304
E(P) reaches E(0)+hbar omega at P r_p/hbar=1.0829, P/hbar=1.008 1/nm
Neglected effects, AlN:
 two-phonon correction: -0.646 meV
 rough cell a=0.31 nm, c=0.50 nm; zone radius 14.17 1/nm
 finite zone: shift times 0.9583
 nonparabolic band, gap 6.0 eV: further factor 1.0946
 axial mass 10% heavier: shift times 1.0158
 acoustic inputs: D=9 eV, density 3.2 g/cm3, sound 11 km/s
 acoustic deformation shift, T=0: -4.82 meV
 piezoelectric shift, T=0, coupling K^2=0.05: -0.85 meV
 300 K: occupation 0.0144, extra shift -0.96 meV, width 1.92 meV
 600 K: occupation 0.1352, extra shift -9.04 meV, width 18.08 meV
 carriers 1e+17 cm^-3: plasma energy 10.0 meV, squared ratio to phonon 0.0083
 carriers / band density of states at 300 K: 0.0243
 field dropping hbar omega over r_p: 1.02 MV/cm
```
